**Average field and peak field at lateral breakdown**

The program tests the claim that breakdown voltage \(V\) divided by gate-drain spacing \(L\) is a mean field, which can lie far below the local peak \(E_p\). For a one-dimensional, uniformly doped drift region depleted over a width \(W<L\), the ratio of peak to mean is \(2L/W\). It asserts that the peak field and this ratio agree with a nonlinear Poisson solution containing mobile electrons, and that the closed breakdown condition agrees with direct integration of the carrier currents. On 40 random profiles with fields below \(b/2\), it asserts \(V/L\le E_u\le E_p\), where \(E_u\) is the uniform-field breakdown value and \(b\) is the field constant in the ionization rate \(a\,e^{-b/E}\). A short profile with fields above \(b/2\) shows that the first inequality can then fail. The potential and field of a charge-free coplanar gap are tested by finite differences and boundary values. For the InP example with \(L=10\) µm, the output gives a mean of 0.0405 MV/cm and a peak of 0.593 MV/cm; doubling the spacing leaves the breakdown voltage at 40.5 V.

## Numerical verification

```python
"""
Result under test: breakdown voltage / gate-drain spacing is a mean field.
In one dimension, with uniform doping depleted over W<L, peak/mean = 2*L/W.
With ionization rate alpha(E)=a*exp(-b/E), all fields below b/2, and
breakdown at integral(alpha dx)=1:
    V/L <= E_uniform(L) <= E_peak.
V: drop across the gap, equal to the total gate-to-drain drop only if the
drop inside the gate is negligible; L: spacing; W: depletion width;
slope=q*N/epsilon; E_uniform=b/log(a*L).
Lengths are in cm and fields in V/cm unless a name says otherwise.
InP parameters are rough typical values, not a calibrated device model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

q = const.e
um = 1e-4
temperature = 300.0
thermal_voltage = const.k * temperature / q
relative_permittivity = 12.5
permittivity_cm = relative_permittivity * const.epsilon_0 / 100
doping = 3e16
spacing = 10 * um
slope = q * doping / permittivity_cm

# Rough electron and hole ionization parameters for InP.
a_n, b_n = 3.0e6, 2.6e6
a_p, b_p = 1.6e6, 2.1e6
a_eff = np.sqrt(a_n * a_p)
b_eff = (b_n + b_p) / 2


def rate(field, a=a_eff, b=b_eff):
    return a * np.exp(-b / np.maximum(field, 1.0))


def rate_primitive(field, a=a_eff, b=b_eff):
    if field <= 0:
        return 0.0
    t = b / field
    return a * (field * np.exp(-t) - b * exp1(t))


def breakdown_peak(length, g=slope, a=a_eff, b=b_eff):
    def excess(peak):
        end = max(peak - g * length, 0.0)
        return (rate_primitive(peak, a, b)
                - rate_primitive(end, a, b)) / g - 1
    return brentq(excess, 5e4, 3e6, xtol=1e-4)


def voltage_from_peak(peak, length, g=slope):
    width = peak / g
    if width <= length:
        return peak**2 / (2 * g)
    return peak * length - g * length**2 / 2


def current_at_exit(peak, length, g, an, bn, ap, bp):
    # Total current is one; no electrons enter at the gate edge.
    end = min(length, peak / g)

    def growth(x, electron_current):
        field = peak - g * x
        alpha_n = rate(field, an, bn)
        alpha_p = rate(field, ap, bp)
        return alpha_n * electron_current + alpha_p * (1 - electron_current)

    result = solve_ivp(growth, (0, end), [0.0], rtol=1e-8,
                       atol=1e-10, max_step=end / 50)
    assert result.success
    return result.y[0, -1]


def poisson_peak(voltage, length, g=slope, points=5001):
    # Electrons are in equilibrium with the drain.
    x = np.linspace(0, length, points)
    h = x[1] - x[0]
    width = np.sqrt(2 * voltage / g)
    if width < length:
        phi = voltage - g / 2 * np.maximum(width - x, 0)**2
    else:
        phi = voltage * x / length
    phi[0], phi[-1] = 0.0, voltage
    for iteration in range(300):
        electrons = np.exp((phi[1:-1] - voltage) / thermal_voltage)
        residual = (phi[:-2] - 2 * phi[1:-1] + phi[2:]
                    + h**2 * g * (1 - electrons))
        bands = np.ones((3, points - 2))
        bands[1] = -2 - h**2 * g * electrons / thermal_voltage
        change = solve_banded((1, 1), bands, -residual)
        updated = np.minimum(phi[1:-1] + change, voltage)
        step = np.max(np.abs(updated - phi[1:-1]))
        phi[1:-1] = updated
        if step < 1e-6:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * h)


peak = breakdown_peak(spacing)
width = peak / slope
voltage = voltage_from_peak(peak, spacing)
average = voltage / spacing
uniform = b_eff / np.log(a_eff * spacing)
assert width < spacing and peak < b_eff / 2

# Peak field and peak/mean ratio against nonlinear Poisson solutions.
peak_poisson = poisson_peak(voltage, spacing)
assert abs(peak_poisson / peak - 1) < 2e-3
assert abs(peak_poisson / average / (2 * spacing / width) - 1) < 2e-3
short_length = 0.5 * um
short_peak = breakdown_peak(short_length)
short_voltage = voltage_from_peak(short_peak, short_length)
short_poisson = poisson_peak(short_voltage, short_length)
short_ratio = 1 / (1 - short_length * slope / (2 * short_peak))
assert short_peak / slope > short_length
assert abs(short_poisson * short_length / short_voltage
           / short_ratio - 1) < 2e-3

# Closed breakdown condition against direct carrier-current integration.
for length in (short_length, spacing):
    current_peak = brentq(
        lambda p: current_at_exit(p, length, slope, a_eff, b_eff,
                                  a_eff, b_eff) - 1,
        3e5, 1e6, xtol=0.1)
    assert abs(current_peak / breakdown_peak(length) - 1) < 1e-5

# Unequal-rate current equation has a known uniform-field threshold.
test_field = 4.5e5
test_n, test_p = rate(test_field, a_n, b_n), rate(test_field, a_p, b_p)
test_length = np.log(test_p / test_n) / (test_p - test_n)
assert abs(current_at_exit(test_field, test_length, 1.0, a_n, b_n,
                           a_p, b_p) - 1) < 1e-5

# Ordering of average, uniform-field threshold and peak on random profiles.
rng = np.random.default_rng(17)
u = np.linspace(0, 1, 2001)
profile_ratios = []
for trial in range(40):
    coefficients = rng.normal(0, 0.7, 4)
    shape = np.exp(sum(c * np.cos((k + 1) * np.pi * u)
                       for k, c in enumerate(coefficients)))
    shape /= shape.max()
    random_peak = brentq(
        lambda p: spacing * np.trapezoid(rate(p * shape), u) - 1
        if hasattr(np, "trapezoid")
        else spacing * np.trapz(rate(p * shape), u) - 1,
        0.05 * uniform, b_eff)
    # Trapezoidal mean on the equally spaced profile grid.
    mean_shape = (shape[:-1] + shape[1:]).mean() / 2
    random_average = random_peak * mean_shape
    assert random_peak < b_eff / 2
    assert random_average <= uniform * (1 + 1e-8)
    assert uniform <= random_peak * (1 + 1e-8)
    profile_ratios.append(random_peak / random_average)

# A short high-field profile shows why convexity is a real condition.
counter_length = 3 / a_eff
counter_uniform = b_eff / np.log(a_eff * counter_length)
counter_average = brentq(
    lambda m: counter_length * (rate(0.5 * m) + rate(1.5 * m)) / 2 - 1,
    0.2 * b_eff, 3 * b_eff)
assert counter_average > counter_uniform


# Charge-free coplanar gap, with unit spacing and unit voltage.
def coplanar_potential(x, y):
    return 0.5 + np.arcsin(complex(2 * x - 1, 2 * y)).real / np.pi


def coplanar_ratio(x):
    return 1 / (np.pi * np.sqrt(x * (1 - x)))


for x, y in ((0.3, 0.4), (-0.6, 0.5), (1.4, 0.7)):
    h = 1e-3
    laplacian = (coplanar_potential(x + h, y)
                 + coplanar_potential(x - h, y)
                 + coplanar_potential(x, y + h)
                 + coplanar_potential(x, y - h)
                 - 4 * coplanar_potential(x, y)) / h**2
    assert abs(laplacian) < 1e-4
assert abs(coplanar_potential(-0.7, 1e-9)) < 1e-7
assert abs(coplanar_potential(1.7, 1e-9) - 1) < 1e-7
for x in (0.01, 0.2, 0.5, 0.9):
    h = 1e-5
    numeric_field = (coplanar_potential(x + h, 0)
                     - coplanar_potential(x - h, 0)) / (2 * h)
    normal_slope = (coplanar_potential(x, h)
                    - coplanar_potential(x, 0)) / h
    assert abs(numeric_field / coplanar_ratio(x) - 1) < 1e-5
    assert abs(normal_slope) < 0.01
assert abs(quad(coplanar_ratio, 0, 1)[0] - 1) < 1e-6

# Portion of the drift region that supplies 90 percent of ionization.
field_90 = brentq(lambda e: (rate_primitive(peak) - rate_primitive(e))
                  / slope - 0.9, 1e4, peak)
length_90 = (peak - field_90) / slope
assert abs(quad(lambda x: rate(peak - slope * x), 0, length_90)[0]
           - 0.9) < 1e-7

# Sizes of omitted effects.
two_peak = brentq(
    lambda p: current_at_exit(p, spacing, slope, a_n, b_n, a_p, b_p) - 1,
    3e5, 1e6, xtol=0.1)
two_voltage = voltage_from_peak(two_peak, spacing)
voltage_b_low = voltage_from_peak(
    breakdown_peak(spacing, b=0.9 * b_eff), spacing)
voltage_b_high = voltage_from_peak(
    breakdown_peak(spacing, b=1.1 * b_eff), spacing)
built_in = 1.3
gap_eV = 1.34
threshold_eV = 1.5 * gap_eV
dead_space = brentq(lambda x: peak * x - slope * x**2 / 2
                    - threshold_eV, 0, width)
mass_ratio = 0.08
mass, gap_J, peak_SI = mass_ratio * const.m_e, gap_eV * q, peak * 100
tunnel_exponent = (np.pi * np.sqrt(mass) * gap_J**1.5
                   / (2 * np.sqrt(2) * q * const.hbar * peak_SI))
tunnel_current = (np.sqrt(2 * mass) * q**3 * peak_SI * voltage
                  / (4 * np.pi**2 * const.hbar**2 * np.sqrt(gap_J))
                  * np.exp(-tunnel_exponent) / 1e4)
leakage, velocity, mobility = 10.0, 1e7, 3500.0
mobile_fraction = leakage / (q * velocity * doping)
ohmic_drop = leakage * (spacing - width) / (q * doping * mobility)
edge_distance = 10e-7
edge_ratio = coplanar_ratio(edge_distance / spacing)

print("INPUTS (rough InP values)")
print(f"temperature = {temperature:.0f} K")
print(f"relative permittivity = {relative_permittivity:.1f}")
print(f"donor density = {doping:.1e} cm^-3")
print(f"gate-drain spacing = {spacing/um:.1f} um")
print(f"electron a = {a_n:.2e} cm^-1, b = {b_n/1e6:.2f} MV/cm")
print(f"hole a = {a_p:.2e} cm^-1, b = {b_p/1e6:.2f} MV/cm")
print(f"effective a = {a_eff:.3e} cm^-1, b = {b_eff/1e6:.3f} MV/cm")
print("MAIN EXAMPLE")
print(f"field slope qN/epsilon = {slope/1e10:.4f} MV/cm per um")
print(f"peak field = {peak/1e6:.4f} MV/cm")
print(f"Poisson peak field = {peak_poisson/1e6:.4f} MV/cm")
print(f"depletion width = {width/um:.3f} um")
print(f"breakdown voltage (total drop) = {voltage:.2f} V")
print(f"average field V/L = {average/1e6:.4f} MV/cm")
print(f"uniform-field threshold = {uniform/1e6:.4f} MV/cm")
print(f"peak/average = {peak/average:.2f}")
print(f"90% ionization within = {length_90/um:.3f} um of gate")
print("SPACING SWEEP: L um | V | V/L | E_uniform | E_peak MV/cm | ratio")
for length_um in (0.5, 1, 2, 5, 10, 20):
    length = length_um * um
    p = breakdown_peak(length)
    v = voltage_from_peak(p, length)
    e_u = b_eff / np.log(a_eff * length)
    assert v / length < e_u < p < b_eff / 2
    print(f"{length_um:4.1f} | {v:6.2f} | {v/length/1e6:.4f} | "
          f"{e_u/1e6:.4f} | {p/1e6:.4f} | {p*length/v:.2f}")
low_doping = 1e16
low_slope = q * low_doping / permittivity_cm
low_peak = breakdown_peak(spacing, low_slope)
low_voltage = voltage_from_peak(low_peak, spacing, low_slope)
print(f"LOWER DOPING = {low_doping:.1e} cm^-3, same 10 um spacing")
print(f"breakdown voltage = {low_voltage:.2f} V")
print(f"average = {low_voltage/spacing/1e6:.4f} MV/cm")
print(f"peak = {low_peak/1e6:.4f} MV/cm")
print("BOUND CHECKS")
print(f"random profiles = {len(profile_ratios)}")
print(f"largest random peak/average = {max(profile_ratios):.2f}")
print(f"nonconvex test length = {counter_length*1e7:.2f} nm")
print(f"nonconvex average/E_uniform = {counter_average/counter_uniform:.3f}")
print("NEGLECTED EFFECTS")
print(f"two-carrier peak = {two_peak/1e6:.4f} MV/cm")
print(f"two-carrier breakdown voltage = {two_voltage:.2f} V")
print(f"voltage for b -10%, +10% = {voltage_b_low:.2f}, "
      f"{voltage_b_high:.2f} V")
print(f"built-in potential = {built_in:.1f} V (rough)")
print(f"terminal voltage = {voltage-built_in:.2f} V")
print(f"gap = {gap_eV:.2f} eV, ionization threshold = {threshold_eV:.2f} eV")
print(f"dead space from gate = {dead_space*1e7:.1f} nm")
print(f"tunnelling mass = {mass_ratio:.2f} electron masses")
print(f"tunnelling exponent = {tunnel_exponent:.2f}")
print(f"tunnelling current estimate = {tunnel_current:.2e} A/cm2")
print(f"leakage assumed = {leakage:.1f} A/cm2")
print(f"velocity = {velocity:.1e} cm/s, mobility = {mobility:.0f} cm2/Vs")
print(f"mobile/donor charge = {mobile_fraction:.2e}")
print(f"undepleted ohmic drop = {ohmic_drop*1000:.3f} mV")
print(f"coplanar edge distance = {edge_distance*1e7:.1f} nm")
print(f"charge-free coplanar local/average = {edge_ratio:.2f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough InP values)
temperature = 300 K
relative permittivity = 12.5
donor density = 3.0e+16 cm^-3
gate-drain spacing = 10.0 um
electron a = 3.00e+06 cm^-1, b = 2.60 MV/cm
hole a = 1.60e+06 cm^-1, b = 2.10 MV/cm
effective a = 2.191e+06 cm^-1, b = 2.350 MV/cm
MAIN EXAMPLE
field slope qN/epsilon = 0.4343 MV/cm per um
peak field = 0.5930 MV/cm
Poisson peak field = 0.5928 MV/cm
depletion width = 1.366 um
breakdown voltage (total drop) = 40.49 V
average field V/L = 0.0405 MV/cm
uniform-field threshold = 0.3055 MV/cm
peak/average = 14.65
90% ionization within = 0.407 um of gate
SPACING SWEEP: L um | V | V/L | E_uniform | E_peak MV/cm | ratio
 0.5 |  24.48 | 0.4897 | 0.5004 | 0.5982 | 1.22
 1.0 |  37.59 | 0.3759 | 0.4360 | 0.5930 | 1.58
 2.0 |  40.49 | 0.2025 | 0.3863 | 0.5930 | 2.93
 5.0 |  40.49 | 0.0810 | 0.3358 | 0.5930 | 7.32
10.0 |  40.49 | 0.0405 | 0.3055 | 0.5930 | 14.65
20.0 |  40.49 | 0.0202 | 0.2803 | 0.5930 | 29.29
LOWER DOPING = 1.0e+16 cm^-3, same 10 um spacing
breakdown voltage = 84.64 V
average = 0.0846 MV/cm
peak = 0.4950 MV/cm
BOUND CHECKS
random profiles = 40
largest random peak/average = 14.26
nonconvex test length = 13.69 nm
nonconvex average/E_uniform = 1.131
NEGLECTED EFFECTS
two-carrier peak = 0.5965 MV/cm
two-carrier breakdown voltage = 40.96 V
voltage for b -10%, +10% = 34.04, 47.39 V
built-in potential = 1.3 V (rough)
terminal voltage = 39.19 V
gap = 1.34 eV, ionization threshold = 2.01 eV
dead space from gate = 34.3 nm
tunnelling mass = 0.08 electron masses
tunnelling exponent = 29.77
tunnelling current estimate = 2.19e-04 A/cm2
leakage assumed = 10.0 A/cm2
velocity = 1.0e+07 cm/s, mobility = 3500 cm2/Vs
mobile/donor charge = 2.08e-04
undepleted ohmic drop = 0.513 mV
coplanar edge distance = 10.0 nm
charge-free coplanar local/average = 10.07
checks complete
```
